# Dopant Spacing and Donor Orbital Size in Heavily Doped Silicon: verification in Python

```python
# Result under test: at N = 1e20 active donors per cm^3 the spacing
# d = N^(-1/3) is about 2.2 nm, comparable with the orbital radius
# a* = eps/m_c of a shallow donor in silicon (atomic units).
# eps: dielectric constant; m_t, m_l: transverse, longitudinal masses;
# m_c: mass from the mean inverse mass; m_d: density-of-states mass;
# lam: Thomas-Fermi screening length; E_F: Fermi energy.
# Material parameters are rough typical values.
import numpy as np
from math import gamma
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.spatial import cKDTree
from scipy.special import expit

pi = np.pi
bohr = const.physical_constants['Bohr radius'][0] * 1e9        # nm
hartree = const.physical_constants['Hartree energy in eV'][0]  # eV
N_cm = 1e20
eps, m_t, m_l = 11.7, 0.19, 0.92
lattice = 0.543          # nm
temperature = 300.0      # K
donor_binding = 0.05     # eV, rough size for a real donor
core_range = 0.2         # nm, chosen range of the central-cell well
kT = const.k * temperature / const.e / hartree
N_nm = N_cm * 1e-21
N = N_nm * bohr**3
m_c = 3 / (2 / m_t + 1 / m_l)
m_d = (m_t**2 * m_l)**(1 / 3)

# Spacing, and nearest neighbours on a randomly occupied diamond lattice
d = N_nm**(-1 / 3)
nearest = gamma(4 / 3) * (4 * pi * N_nm / 3)**(-1 / 3)
rng = np.random.default_rng(7)
cells = 150
wanted = int(round(N_nm * (cells * lattice)**3))
site = np.unique(rng.integers(0, 8 * cells**3, wanted))
cell, member = site // 8, site % 8
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
diamond = np.vstack([fcc, fcc + 0.25])
corner = np.stack([cell // cells**2, cell // cells % cells, cell % cells], 1)
points = corner + diamond[member]
near = cKDTree(points, boxsize=cells).query(points, k=2)[0][:, 1]
nearest_mc = near.mean() * lattice
assert abs(nearest_mc / nearest - 1) < 0.01   # statistics and lattice grain


# Donor envelope: length unit eps, energy unit 1/eps^2
def gaussian_donor(mt, ml):
    """Ground energy and rms extents along x and z, Gaussian basis."""
    ex = m_c**2 * 0.03 * 3.0**np.arange(9)
    al, be = [g.ravel() for g in np.meshgrid(ex, ex)]
    A, B = al[:, None] + al, be[:, None] + be
    S = pi / A * np.sqrt(pi / B)
    kin = (2 * np.outer(al, al) / (mt * A) + np.outer(be, be) / (ml * B)) * S
    q = (B - A) / A
    s = np.sqrt(np.maximum(abs(q), 1e-12))
    t = np.minimum(s, 0.9999999)
    pot = -2 * pi / A * np.where(q > 0, np.arctan(s) / s, np.arctanh(t) / t)
    norm = 1 / np.sqrt(np.diag(S))
    scale = np.outer(norm, norm)
    val, vec = eigh((kin + pot) * scale, S * scale)
    c = vec[:, 0] * norm
    return val[0], np.sqrt(c @ (S / (2 * A)) @ c), np.sqrt(c @ (S / (2 * B)) @ c)


def stretched_energy(p):
    a, b = p
    if not 0 < b < a:
        return 10.0
    c = np.sqrt(a * a - b * b)
    return 1 / (3 * m_t * a * a) + 1 / (6 * m_l * b * b) - np.arcsin(c / a) / c


e_iso, x_iso, z_iso = gaussian_donor(m_c, m_c)
assert abs(e_iso / (-m_c / 2) - 1) < 2e-3     # finite Gaussian basis
assert abs(x_iso * m_c - 1) < 0.01 and abs(z_iso * m_c - 1) < 0.01
e_full, x_full, z_full = gaussian_donor(m_t, m_l)
fit = minimize(stretched_energy, [1.05 / m_c, 0.6 / m_c], method='Nelder-Mead',
               options={'xatol': 1e-8, 'fatol': 1e-12})
a_var, b_var = fit.x
gr, wr = np.polynomial.legendre.leggauss(500)
gu, wu = np.polynomial.legendre.leggauss(200)
r = (gr[:, None] + 1) * 12.5 * a_var
u = (gu[None, :] + 1) / 2
weight = wr[:, None] * 12.5 * a_var * wu[None, :] / 2 * 4 * pi * r**2
g = np.sqrt((1 - u**2) / a_var**2 + u**2 / b_var**2)
density = np.exp(-2 * r * g) / (pi * a_var**2 * b_var)
local = ((1 - u**2) / (2 * m_t * a_var**4 * g**2)
         + u**2 / (2 * m_l * b_var**4 * g**2) - 1 / r)
assert abs(np.sum(weight * density) - 1) < 1e-6
assert abs(np.sum(weight * density * local) / fit.fun - 1) < 1e-6
assert e_full < fit.fun < -m_c / 2            # variational ordering
assert abs(e_full / fit.fun - 1) < 0.10       # quality of the trial orbital
assert abs(x_full / a_var - 1) < 0.15 and abs(z_full / b_var - 1) < 0.15
to_nm, to_eV = eps * bohr, hartree / eps**2
a_star = to_nm / m_c


# Envelope overlap of two equal exponential orbitals, x = distance/radius
def overlap(x):
    return np.exp(-x) * (1 + x + x * x / 3)


def overlap_quadrature(x):
    rad = (gr[:, None] + 1) * 20
    cosine = gu[None, :]
    other = np.sqrt(np.maximum(rad**2 + x * x - 2 * rad * x * cosine, 0))
    w = wr[:, None] * 20 * wu[None, :]
    return np.sum(w * 2 * rad**2 * np.exp(-rad - other))


d_low = (1e17 * 1e-21)**(-1 / 3)
for x in (d / a_star, d_low / a_star):
    assert abs(overlap_quadrature(x) / overlap(x) - 1) < 1e-3

# Valley interference at distance d, averaged over directions
k_valley = 0.85 * 2 * pi / lattice
y = k_valley * d
phi = 2 * pi * np.arange(400) / 400
sine = np.sqrt(1 - gu**2)[:, None]
factor = (np.cos(y * gu)[:, None] + np.cos(y * sine * np.cos(phi))
          + np.cos(y * sine * np.sin(phi))) / 3
interference = np.sqrt(np.sum(wu * (factor**2).mean(axis=1)) / 2)
formula = (1 + np.sin(2 * y) / (2 * y)) / 6
formula += 2 / 3 * np.sin(np.sqrt(2) * y) / (np.sqrt(2) * y)
assert abs(interference**2 / formula - 1) < 1e-6

# Fermi energy checked by counting plane-wave states in six valleys
k_F = (3 * pi**2 * N / 6)**(1 / 3)
E_F = k_F**2 / (2 * m_d)
box = 200 / bohr
k = 2 * pi / box * np.arange(-60, 61)
band = (k[:, None, None]**2 / (2 * m_t) + k[None, :, None]**2 / (2 * m_t)
        + k[None, None, :]**2 / (2 * m_l))
counted = 12 * np.count_nonzero(band < E_F) / box**3
assert abs(counted / N - 1) < 0.01            # finite counting box


def carriers(mu, heat):
    """Electrons per volume for chemical potential mu above the band edge."""
    pref = 1.5 * N / E_F**1.5
    top = np.sqrt(max(mu, 0) + 40 * heat)
    f = lambda s: 2 * s * s * expit((mu - s * s) / heat) / np.sqrt(E_F)**3
    return pref * E_F**1.5 * quad(f, 0, top, limit=300, epsabs=0,
                                 epsrel=1e-10)[0]


def slope(mu, heat):
    h = 0.01 * heat
    return (carriers(mu + h, heat) - carriers(mu - h, heat)) / (2 * h)


assert abs(slope(E_F, kT / 30) / (1.5 * N / E_F) - 1) < 0.005
mu_hot = brentq(lambda m: carriers(m, kT) - N, -10 * kT, 2 * E_F)
lam_cold = np.sqrt(eps / (4 * pi * 1.5 * N / E_F)) * bohr
lam_hot = np.sqrt(eps / (4 * pi * slope(mu_hot, kT))) * bohr


# Radial levels: length in orbital radii, energy in hydrogenic bindings
def lowest(length, depth=0.0, width=1.0, vector=False):
    h = 0.005
    x = h * np.arange(1, 8000)
    v = -2 * np.exp(-x / length) / x - depth * np.exp(-(x / width)**2)
    res = eigh_tridiagonal(2 / h**2 + v, np.full(len(x) - 1, -1 / h**2),
                           eigvals_only=not vector, select='i',
                           select_range=(0, 0))
    if not vector:
        return res[0]
    w = res[1][:, 0]**2
    return np.sqrt(np.sum(w * x * x) / np.sum(w) / 3)


assert abs(lowest(np.inf) + 1) < 1e-3
assert abs(lowest(np.inf, vector=True) - 1) < 1e-3
assert lowest(0.5) > 0 and lowest(1.0) < 0
critical = brentq(lowest, 0.5, 1.0, xtol=1e-4)
assert lam_hot / a_star < 0.5 and lowest(lam_hot / a_star) > 0

# Central cell: spherical model that starts from the anisotropic binding
bind_full = -e_full * to_eV
a_match = to_nm / (-2 * e_full)
width = core_range / a_match
depth = brentq(lambda v: lowest(np.inf, v, width) + donor_binding / bind_full,
               0, 2.68 / width**2, xtol=1e-6)
size_core = lowest(np.inf, depth, width, vector=True) * a_match
level_core = lowest(lam_hot / a_match, depth, width) * bind_full
for size in (a_star, x_full * to_nm, z_full * to_nm, size_core):
    assert 0.5 < d / size < 2

# Isolated-donor statistics: empty site or one electron of either spin
E_D = donor_binding / hartree


def ionised_fraction(dens):
    def excess(mu):
        one = 2 * np.exp((mu + E_D) / kT)
        return carriers(mu, kT) - dens / (1 + one)
    return carriers(brentq(excess, -25 * kT, 2 * E_F), kT) / dens


N_c = 2 * 6 * (m_d * kT / (2 * pi))**1.5
low = 1e17 * 1e-21 * bohr**3
K = N_c * np.exp(-E_D / kT) / 2
dilute = (-K + np.sqrt(K * K + 4 * K * low)) / (2 * low)
assert abs(ionised_fraction(low) / dilute - 1) < 0.01
naive = ionised_fraction(N)
a_light = 12.9 / 0.067 * bohr

print(f"active donor density: {N_cm:.1e} cm^-3")
print(f"silicon eps, m_t, m_l: {eps}, {m_t}, {m_l} (rough)")
print(f"lattice constant: {lattice} nm; temperature: {temperature:.0f} K")
print(f"spacing d: {d:.3f} nm")
print(f"mean nearest distance, formula: {nearest:.3f} nm")
print(f"mean nearest distance, random lattice: {nearest_mc:.3f} nm")
print(f"mass m_c: {m_c:.4f}; mass m_d: {m_d:.4f} electron masses")
print(f"spherical orbital radius a*: {a_star:.3f} nm")
print(f"spherical binding energy: {m_c / 2 * to_eV:.4f} eV")
print(f"ratio d/a*: {d / a_star:.3f}")
print(f"density at which d = a*: {1e21 / a_star**3:.2e} cm^-3")
print(f"stretched trial a, b: {a_var * to_nm:.3f}, {b_var * to_nm:.3f} nm")
print(f"stretched trial binding: {-fit.fun * to_eV:.4f} eV")
print(f"diagonalized rms x, z: {x_full * to_nm:.3f}, {z_full * to_nm:.3f} nm")
print(f"diagonalized binding: {bind_full:.4f} eV")
print(f"mean number of other donors within a*: {4*pi/3*N_nm*a_star**3:.2f}")
print(f"envelope overlap at d: {overlap(d / a_star):.3f}")
print(f"spacing at 1e17 cm^-3: {d_low:.2f} nm")
print(f"envelope overlap at that spacing: {overlap(d_low / a_star):.5f}")
print(f"valley wave number k0: {k_valley:.2f} nm^-1")
print(f"rms valley interference factor at d: {interference:.3f}")
print(f"Fermi energy: {E_F * hartree:.4f} eV")
print(f"density from counted states / N: {counted / N:.4f}")
print(f"thermal energy kT: {kT * hartree:.4f} eV; E_F/kT: {E_F / kT:.2f}")
print(f"chemical potential at 300 K: {mu_hot * hartree:.4f} eV")
print(f"screening length at 0 K: {lam_cold:.3f} nm")
print(f"screening length at 300 K: {lam_hot:.3f} nm")
print(f"screening length / a* at 300 K: {lam_hot / a_star:.3f}")
print(f"critical screening length / a* (finite box): {critical:.2f}")
print(f"1/lam over 2k_F at 300 K: {bohr / lam_hot / (2 * k_F):.2f}")
print(f"rough real donor binding: {donor_binding:.2f} eV")
print(f"central-cell well range: {core_range:.1f} nm")
print(f"matched spherical radius before core: {a_match:.3f} nm")
print(f"orbital size with core: {size_core:.3f} nm")
print(f"d / size with core: {d / size_core:.2f}")
print(f"overlap at d, exponential of that size: {overlap(d/size_core):.3f}")
print(f"lowest level, core + screening: {level_core:.5f} eV (bound if < 0)")
print(f"box length for that level: {40 * a_match:.1f} nm")
print(f"isolated-donor ionised fraction at 1e17: {ionised_fraction(low):.3f}")
print(f"isolated-donor ionised fraction at 1e20: {naive:.3f}")
print(f"light-mass orbital (eps 12.9, m 0.067): {a_light:.2f} nm")
print(f"d / light-mass orbital: {d / a_light:.3f}")
print("verified")
```

Output:

```
active donor density: 1.0e+20 cm^-3
silicon eps, m_t, m_l: 11.7, 0.19, 0.92 (rough)
lattice constant: 0.543 nm; temperature: 300 K
spacing d: 2.154 nm
mean nearest distance, formula: 1.193 nm
mean nearest distance, random lattice: 1.197 nm
mass m_c: 0.2583; mass m_d: 0.3214 electron masses
spherical orbital radius a*: 2.397 nm
spherical binding energy: 0.0257 eV
ratio d/a*: 0.899
density at which d = a*: 7.26e+19 cm^-3
stretched trial a, b: 2.436, 1.397 nm
stretched trial binding: 0.0296 eV
diagonalized rms x, z: 2.464, 1.352 nm
diagonalized binding: 0.0296 eV
mean number of other donors within a*: 5.77
envelope overlap at d: 0.883
spacing at 1e17 cm^-3: 21.54 nm
envelope overlap at that spacing: 0.00461
valley wave number k0: 9.84 nm^-1
rms valley interference factor at d: 0.375
Fermi energy: 0.0740 eV
density from counted states / N: 1.0028
thermal energy kT: 0.0259 eV; E_F/kT: 2.86
chemical potential at 300 K: 0.0652 eV
screening length at 0 K: 0.565 nm
screening length at 300 K: 0.603 nm
screening length / a* at 300 K: 0.252
critical screening length / a* (finite box): 0.86
1/lam over 2k_F at 300 K: 1.05
rough real donor binding: 0.05 eV
central-cell well range: 0.2 nm
matched spherical radius before core: 2.076 nm
orbital size with core: 1.315 nm
d / size with core: 1.64
overlap at d, exponential of that size: 0.686
lowest level, core + screening: 0.00017 eV (bound if < 0)
box length for that level: 83.0 nm
isolated-donor ionised fraction at 1e17: 0.954
isolated-donor ionised fraction at 1e20: 0.122
light-mass orbital (eps 12.9, m 0.067): 10.19 nm
d / light-mass orbital: 0.211
verified
```
